**Transient-localization mobility of a disordered tight-binding chain**

The program examines \(\mu=eL^2(\tau)/(2kT\tau)\), where \(L^2(\tau)\) is the mean square displacement in frozen disorder, averaged over times with weight \(e^{-t/\tau}/\tau\). Here \(e\) is the carrier charge, \(kT\) the thermal energy and \(\tau\) the memory time of the disorder. On a small open chain it asserts that time-domain integrals, the response to a small force and the long-time limit agree with the eigenstate formulas; a clean ring must reproduce the Drude limit. For chain parameters typical of a high-mobility molecular crystal, the output gives \(L=2.65\) nm and \(\mu=10.3\) cm²/Vs at 300 K, and coupling to neighbouring chains doubles this mobility. Carriers are also propagated on oscillating bonds, where the program asserts that the motion sustains spreading and that the ansatz holds within a factor of 3 for equally weighted states. In that case two estimates of the same diffusivity, the spreading rate and the velocity integral, give 1.44 and 1.13 times the ansatz value; they differ through the sampling noise of twelve rings. For a thermal start the spreading rate is roughly three to four times the ansatz value, but the carriers are heated by the prescribed motion, so the accuracy of the 300 K mobility remains open.

## Numerical verification

```python
"""Transient-localization mobility of a disordered tight-binding chain.

Result under test:  mu = e L^2(tau) / (2 kT tau),
    L^2(tau) = (1/tau) * integral_0^inf exp(-t/tau) * spread(t) dt,
where spread(t) = <[X(t)-X(0)]^2> for frozen disorder, and tau is the memory
time in the ansatz: velocity correlation = frozen correlation * exp(-t/tau).
Eigenstate form: L^2 = 2 sum_nm p_n |V_nm|^2 tau^2 / (1 + w_nm^2 tau^2),
p_n = Boltzmann weight, V = velocity operator, w_nm = (E_n-E_m)/hbar.
Units: eV, nm, fs. Velocity is stored as V = i*A with A real antisymmetric.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import simpson
from scipy.linalg import expm
from scipy.special import ive

HBAR = const.hbar / const.e * 1e15          # eV fs
KB = const.k / const.e                      # eV/K
TO_CM2 = 1e-14 / 1e-15                      # nm^2/fs -> cm^2/s
SPACING, HOP, SPREAD, QUANTUM, TEMP = 0.7, 0.10, 0.03, 0.005, 300.0
KT = KB * TEMP
TAU = HBAR / QUANTUM


def mobility(length_sq, tau, kt=KT):
    return length_sq / (2 * kt * tau) * TO_CM2


def ratio_and_error(numerators, norms):
    """Ensemble ratio sum(numerators)/sum(norms) and its standard error."""
    value = numerators.sum(axis=0) / norms.sum()
    residual = numerators - norms[:, None] * value
    error = residual.std(axis=0, ddof=1) / (norms.mean() * np.sqrt(len(norms)))
    return value, error


def lattice(rng, length, chains=1, hop=HOP, spread=SPREAD, cross=0.0,
            site_spread=0.0):
    """Periodic chains with random bonds: Hamiltonian and A (V = i*A)."""
    n = length * chains
    ham, vel = np.zeros((n, n)), np.zeros((n, n))
    here = np.arange(n).reshape(chains, length)
    right = np.roll(here, -1, axis=1)
    bond = hop + spread * rng.standard_normal(here.shape)
    ham[here, right] = ham[right, here] = -bond
    vel[here, right] = -SPACING * bond / HBAR
    vel[right, here] = SPACING * bond / HBAR
    if chains > 1:
        up = np.roll(here, -1, axis=0)
        rung = cross * (1 + spread / hop * rng.standard_normal(here.shape))
        ham[here, up] = ham[up, here] = -rung
    ham[np.arange(n), np.arange(n)] = site_spread * rng.standard_normal(n)
    return ham, vel


def localization_sums(ham, vel, taus, kt=KT):
    """Unnormalized L^2 sums, the same with the response function damped
    in place of the symmetrized correlation, and sums of w and w^2."""
    energy, states = np.linalg.eigh(ham)
    vel_sq = (states.T @ vel @ states) ** 2
    weight = np.exp(-(energy + 2 * HOP) / kt)
    gap = energy[:, None] - energy[None, :]
    x = gap / (2 * kt)
    x = np.where(np.abs(x) < 1e-8, 1e-8, x)
    thermal = np.tanh(x) / x
    plain, response = [], []
    for tau in taus:
        kernel = 2 * tau**2 * vel_sq / (1 + (gap * tau / HBAR) ** 2)
        plain.append(weight @ kernel.sum(axis=1))
        response.append(weight @ (kernel * thermal).sum(axis=1))
    return plain, response, weight.sum(), (weight**2).sum()


def ensemble(count, length, taus, seed, kt=KT, **options):
    rng = np.random.default_rng(seed)
    rows = [localization_sums(*lattice(rng, length, **options), taus, kt)
            for _ in range(count)]
    norms = np.array([r[2] for r in rows])
    value, error = ratio_and_error(np.array([r[0] for r in rows]), norms)
    response, _ = ratio_and_error(np.array([r[1] for r in rows]), norms)
    sites = count * length * options.get("chains", 1)
    crowding = sites * sum(r[3] for r in rows) / norms.sum() ** 2
    return value, error, response, crowding


# ---- small open chain: everything from operators in the time domain ----
rng = np.random.default_rng(1)
n_small, tau_small = 24, 20.0
bonds = HOP + SPREAD * rng.standard_normal(n_small - 1)
ham = -np.diag(bonds, 1) - np.diag(bonds, -1)
pos = np.diag(SPACING * np.arange(n_small))
velocity = 1j / HBAR * (ham @ pos - pos @ ham)
rho = expm(-ham / KT)
rho /= np.trace(rho)
times = np.linspace(0, 20 * tau_small, 1601)
step = expm(-1j * ham * times[1] / HBAR)
u = np.eye(n_small, dtype=complex)
spread_t, corr_t = [], []
for _ in times:
    shift = u.conj().T @ pos @ u - pos
    v_t = u.conj().T @ velocity @ u
    spread_t.append(np.trace(rho @ shift @ shift).real)
    corr_t.append(np.trace(rho @ (v_t @ velocity + velocity @ v_t)).real)
    u = step @ u
damp = np.exp(-times / tau_small)
l2_time = simpson(damp * np.array(spread_t), x=times) / tau_small
diff_time = 0.5 * simpson(damp * np.array(corr_t), x=times)
vel_small = (velocity / 1j).real
sums = localization_sums(ham, vel_small, [tau_small, 1e8])
l2_eigen, l2_limit = np.array(sums[0]) / sums[2]
assert abs(l2_time / l2_eigen - 1) < 1e-4
assert abs(diff_time / (l2_time / (2 * tau_small)) - 1) < 1e-4

# saturation: twice the thermal mean of the eigenstate position variance
energy, states = np.linalg.eigh(ham)
p = np.exp(-(energy - energy[0]) / KT)
p /= p.sum()
x_site = np.diag(pos)
variance = x_site**2 @ states**2 - (x_site @ states**2) ** 2
assert abs(l2_limit / (2 * p @ variance) - 1) < 1e-6

# response to a small real force, switched on at t = 0
t_probe, force = 60.0, 1e-6
drift = []
for f in (force, -force):
    u = expm(-1j * (ham - f * pos) * t_probe / HBAR)
    drift.append(np.trace(u @ rho @ u.conj().T @ velocity).real)
drift_direct = (drift[0] - drift[1]) / (2 * force)
gap = energy[None, :] - energy[:, None] + np.eye(n_small)
v_sq = (states.T @ vel_small @ states) ** 2
drift_formula = np.sum((p[:, None] - p[None, :]) / gap * v_sq
                       * np.sin(gap * t_probe / HBAR) * HBAR / gap)
assert abs(drift_direct / drift_formula - 1) < 1e-4

# ---- clean ring: Drude limit ----
z = 2 * HOP / KT
v2_clean = (2 * HOP * SPACING / HBAR) ** 2 * ive(1, z) / (z * ive(0, z))
clean = localization_sums(*lattice(rng, 300, spread=0.0), [TAU])
assert abs(clean[0][0] / clean[2] / (2 * v2_clean * TAU**2) - 1) < 1e-6

# ---- main example ----
taus = np.array([TAU, 10.0, 30.0, 100.0, 300.0, 1000.0, 3000.0])
l2, l2_err, l2_resp, crowding = ensemble(30, 400, taus, 11)
l2_half, l2_half_err, _, _ = ensemble(60, 200, [TAU], 12)
size_shift = l2_half[0] / l2[0] - 1
assert abs(l2_half[0] - l2[0]) < 4 * np.hypot(l2_half_err[0], l2_err[0])
mu = mobility(l2, taus)
assert mu[1] < mu.max() and mu[-1] < 0.5 * mu.max()
tail_slope = np.log(mu[-1] / mu[-2]) / np.log(taus[-1] / taus[-2])

temps = [200.0, 300.0, 400.0]
mu_temp = []
for temp in temps:
    value = ensemble(30, 240, [TAU], 13, kt=KB * temp,
                     spread=SPREAD * np.sqrt(temp / TEMP))[0][0]
    mu_temp.append(mobility(value, TAU, KB * temp))
assert mu_temp[0] > mu_temp[1] > mu_temp[2]
temp_slope = np.log(mu_temp[2] / mu_temp[0]) / np.log(temps[2] / temps[0])

# ---- neglected effects ----
CROSS, SITE, NARROW, FILLING = 0.02, 0.03, 0.8, 1e-3
l2_cross, cross_err, _, _ = ensemble(8, 80, [TAU], 14, chains=6, cross=CROSS)
l2_site = ensemble(30, 240, [TAU], 13, site_spread=SITE)[0]
l2_narrow = ensemble(30, 240, [TAU], 13, hop=NARROW * HOP,
                     spread=NARROW * SPREAD)[0]
half_ratio = QUANTUM / (2 * KT)
quantum_factor = half_ratio / np.tanh(half_ratio)
occupation = FILLING / 2 * crowding

# ---- carriers propagated on explicitly oscillating bonds ----
# Amplitudes on odd sites are written as i times a new amplitude. With
# nearest-neighbour hopping only, the propagator U and the velocity are then
# real. disp = U(t) * integral_0^t V(s) ds, V(s) in the Heisenberg picture.


def join(even, odd):
    full = np.empty((2 * len(even), even.shape[1]))
    full[0::2], full[1::2] = even, odd
    return full


def rotate(even, odd, angle):
    c, s = np.cos(angle)[:, None], np.sin(angle)[:, None]
    return c * even - s * odd, s * even + c * odd


def apply_velocity(bond, even, odd):
    s = SPACING / HBAR * bond[0::2, None]
    r = SPACING / HBAR * bond[1::2, None]
    return (s * odd - np.roll(r * odd, 1, axis=0),
            s * even - r * np.roll(even, -1, axis=0))


def ring_matrices(bond):
    n = len(bond)
    site = np.arange(n)
    right = np.roll(site, -1)
    h0, a0 = np.zeros((n, n)), np.zeros((n, n))
    h0[site, right] = h0[right, site] = -bond
    a0[site, right] = -SPACING * bond / HBAR
    a0[right, site] = SPACING * bond / HBAR
    return h0, a0


def moving_carriers(cos_part, sin_part, omega, when, dt=1.0):
    """Rows, unnormalized, at the times in 'when':
    0 half the growth rate of <[X(t)-X(0)]^2>, thermal start
    1 integral of Re<V(t)V(0)>, thermal start
    2, 3 the same two with equal weights;  4 energy, thermal start."""
    def bond_at(t):
        return HOP + SPREAD * (cos_part * np.cos(omega * t)
                               + sin_part * np.sin(omega * t))
    n = len(cos_part)
    level, phi = np.linalg.eigh(ring_matrices(bond_at(0.0))[0])
    density = (phi * np.exp(-(level + 2 * HOP) / KT)) @ phi.T
    parity = np.arange(n) % 2
    sign = parity[None, :] - parity[:, None]
    rho_real, rho_imag = density * (sign == 0), density * sign
    unit = np.eye(n)
    v_start = join(*apply_velocity(bond_at(0.0), unit[0::2], unit[1::2]))
    even = np.hstack([unit[0::2], np.zeros((n // 2, n))])
    odd = np.hstack([unit[1::2], np.zeros((n // 2, n))])
    wanted, rows = set(int(t) for t in when), []
    for k in range(int(max(when) / dt)):
        ve, vo = apply_velocity(bond_at(k * dt), even[:, :n], odd[:, :n])
        even[:, n:] += dt / 2 * ve
        odd[:, n:] += dt / 2 * vo
        angle = bond_at((k + 0.5) * dt) * dt / HBAR
        even, odd = rotate(even, odd, angle[0::2] / 2)
        moved, odd = rotate(np.roll(even, -1, axis=0), odd, angle[1::2])
        even, odd = rotate(np.roll(moved, 1, axis=0), odd, angle[0::2] / 2)
        bond = bond_at((k + 1) * dt)
        ve, vo = apply_velocity(bond, even[:, :n], odd[:, :n])
        even[:, n:] += dt / 2 * ve
        odd[:, n:] += dt / 2 * vo
        if k + 1 in wanted:
            ue, uo = even[:, :n], odd[:, :n]
            prop, disp = join(ue, uo), join(even[:, n:], odd[:, n:])
            rate = join(ve, vo).T @ disp
            shift = prop.T @ disp
            je, jo = bond[0::2, None], bond[1::2, None]
            h_prop = join(-je * uo - np.roll(jo * uo, 1, axis=0),
                          je * ue + jo * np.roll(ue, -1, axis=0))
            rows.append([np.sum(rho_real * rate),
                         np.sum((v_start @ rho_real) * shift.T),
                         np.trace(rate), np.sum(v_start * shift.T),
                         -np.sum(rho_imag * (prop.T @ h_prop).T)])
    return np.array(rows).T


def frozen_carriers(h0, a0, when):
    """Frozen bonds from eigenstates: diffusivity (thermal, equal weights),
    thermal norm and thermal energy, unnormalized."""
    level, phi = np.linalg.eigh(h0)
    v_sq = (phi.T @ a0 @ phi) ** 2
    weight = np.exp(-(level + 2 * HOP) / KT)
    freq = (level[:, None] - level[None, :]) / HBAR
    per_state = np.array([(v_sq * t * np.sinc(freq * t / np.pi)).sum(axis=1)
                          for t in when])
    return per_state @ weight, per_state.sum(axis=1), weight.sum(), weight @ level


rng = np.random.default_rng(21)
RINGS, SITES = 12, 200
when = np.array([20, 50, 100, 200] + list(range(400, 801, 50)))
late = slice(4, None)                       # 400 to 800 fs
moving, still_th, still_eq, ansatz_th, ansatz_eq = [], [], [], [], []
norms, start_energy = [], []
for ring in range(RINGS):
    x_part, p_part = rng.standard_normal((2, SITES))
    h0, a0 = ring_matrices(HOP + SPREAD * x_part)
    thermal, equal, norm, e_start = frozen_carriers(h0, a0, when)
    if ring == 0:
        check = moving_carriers(x_part, p_part, 0.0, when)
        step_error = max(
            np.abs(check[:2] - thermal).max() / thermal.max(),
            np.abs(check[2:4] - equal).max() / equal.max(),
            np.abs(check[4] - e_start).max() / abs(e_start))
        assert step_error < 0.05            # time-step error of the splitting
    moving.append(moving_carriers(x_part, p_part, QUANTUM / HBAR, when))
    still_th.append(thermal)
    still_eq.append(equal)
    ansatz_th.append([localization_sums(h0, a0, [TAU])[0][0] / (2 * TAU)])
    ansatz_eq.append([localization_sums(h0, a0, [TAU], kt=1e9)[0][0] / (2 * TAU)])
    norms.append(norm)
    start_energy.append(e_start)
moving, norms = np.array(moving), np.array(norms)
still_th, still_eq = np.array(still_th), np.array(still_eq)
count = np.full(RINGS, float(SITES))


def late_mean(data, norm):
    value, error = ratio_and_error(data[:, late].mean(axis=1)[:, None], norm)
    return value[0], error[0]


curve_move = moving[:, 0].sum(axis=0) / norms.sum()
curve_still = still_th.sum(axis=0) / norms.sum()
th_rate, th_rate_err = late_mean(moving[:, 0], norms)
th_corr, th_corr_err = late_mean(moving[:, 1], norms)
th_still, _ = late_mean(still_th, norms)
eq_rate, eq_rate_err = late_mean(moving[:, 2], count)
eq_corr, eq_corr_err = late_mean(moving[:, 3], count)
eq_still, _ = late_mean(still_eq, count)
th_ansatz = ratio_and_error(np.array(ansatz_th), norms)[0][0]
eq_ansatz = ratio_and_error(np.array(ansatz_eq), count)[0][0]
gain = (moving[:, 4].sum(axis=0) - np.sum(start_energy)) / norms.sum()

assert abs(curve_move[0] / curve_still[0] - 1) < 0.1  # frozen at short times
assert th_rate > th_still and eq_rate > eq_still      # motion sustains spread
assert gain[-1] > 0                                   # thermal start heats up
assert 1 / 3 < eq_rate / eq_ansatz < 3                # stationary state
# equal weights are stationary: both measures agree within sampling error
difference = (moving[:, 2, late] - moving[:, 3, late]).mean(axis=1)
assert abs(difference.mean()) < 4 * difference.std(ddof=1) / np.sqrt(RINGS)

# ---- output ----
print(f"spacing {SPACING} nm, J {HOP} eV, rms fluctuation {SPREAD} eV")
print(f"T {TEMP:.0f} K, kT {KT*1e3:.2f} meV, lattice quantum {QUANTUM*1e3:.1f} meV")
print(f"tau = hbar/quantum: {TAU:.1f} fs")
print(f"small open chain, {n_small} sites, tau {tau_small:.0f} fs:")
print(f"  L^2 from time integral {l2_time:.5f} nm^2, eigenstates {l2_eigen:.5f} nm^2")
print(f"  D from velocity correlation {diff_time:.6f} nm^2/fs")
print(f"  L^2 at tau->inf {l2_limit:.4f} nm^2, 2*variance {2*p@variance:.4f} nm^2")
print(f"  drift/force at {t_probe:.0f} fs: direct {drift_direct:.5f}, "
      f"formula {drift_formula:.5f} nm^2/(eV fs)")
print(f"clean chain: rms velocity {np.sqrt(v2_clean):.4f} nm/fs")
print(f"clean chain: Drude mobility {v2_clean*TAU*TO_CM2/KT:.1f} cm^2/Vs")
print(f"main: L^2 {l2[0]:.2f} +- {l2_err[0]:.2f} nm^2 (30 rings of 400 sites)")
print(f"main: L {np.sqrt(l2[0]):.2f} nm = {np.sqrt(l2[0])/SPACING:.2f} spacings")
print(f"main: mobility {mu[0]:.1f} +- {mobility(l2_err[0], TAU):.1f} cm^2/Vs")
print(f"L^2 with 200-site rings {l2_half[0]:.2f} +- {l2_half_err[0]:.2f} nm^2, "
      f"shift {100*size_shift:.1f} %")
for tau, value, m_value in zip(taus[1:], l2[1:], mu[1:]):
    print(f"  tau {tau:6.0f} fs: L {np.sqrt(value):6.2f} nm, mobility {m_value:6.2f} cm^2/Vs")
print(f"slope dln(mu)/dln(tau), 1000 to 3000 fs: {tail_slope:.2f}")
for temp, value in zip(temps, mu_temp):
    print(f"  T {temp:.0f} K: mobility {value:.1f} cm^2/Vs (240-site rings)")
print(f"slope dln(mu)/dln(T), 200 to 400 K: {temp_slope:.2f}")
print("neglected effects, mobility at 300 K:")
print(f"  6 coupled chains, cross coupling {CROSS} eV: {mobility(l2_cross[0], TAU):.1f}"
      f" +- {mobility(cross_err[0], TAU):.1f} cm^2/Vs")
print(f"  site disorder {SITE} eV: {mobility(l2_site[0], TAU):.1f} cm^2/Vs")
print(f"  J and fluctuation times {NARROW}: {mobility(l2_narrow[0], TAU):.1f} cm^2/Vs")
print(f"  response function damped instead: {mobility(l2_resp[0], TAU):.1f} cm^2/Vs")
print(f"  quantum/classical fluctuation variance: {quantum_factor:.4f}")
print(f"  mean occupation at {FILLING} carriers per site: {occupation:.4f}")
print(f"  field where e F L = kT: {KT/np.sqrt(l2[0])*10:.3f} MV/cm")
print(f"moving bonds, {RINGS} rings of {SITES} sites, D(t) for a thermal start:")
for i in (0, 1, 2, 3, 4, 8, 12):
    print(f"  t {when[i]:3d} fs: moving {curve_move[i]*TO_CM2:.3f}, frozen "
          f"{curve_still[i]*TO_CM2:.3f} cm^2/s, energy gain {gain[i]*1e3:.1f} meV")
print("means over 400-800 fs, D in cm^2/s:")
for name, rate, r_err, corr, c_err, still, model in (
        ("thermal", th_rate, th_rate_err, th_corr, th_corr_err, th_still, th_ansatz),
        ("equal weights", eq_rate, eq_rate_err, eq_corr, eq_corr_err, eq_still,
         eq_ansatz)):
    print(f"  {name}: spreading rate {rate*TO_CM2:.3f} +- {r_err*TO_CM2:.3f}")
    print(f"    integral of <V(t)V(0)> {corr*TO_CM2:.3f} +- {c_err*TO_CM2:.3f}")
    print(f"    frozen {still*TO_CM2:.3f}, ansatz {model*TO_CM2:.3f}")
    print(f"    ratio to ansatz: rate {rate/model:.2f}, integral {corr/model:.2f}")
print(f"time-step error {100*step_error:.2f} % of peak")
print("tests ok")
```

It prints:

```
spacing 0.7 nm, J 0.1 eV, rms fluctuation 0.03 eV
T 300 K, kT 25.85 meV, lattice quantum 5.0 meV
tau = hbar/quantum: 131.6 fs
small open chain, 24 sites, tau 20 fs:
  L^2 from time integral 2.65877 nm^2, eigenstates 2.65877 nm^2
  D from velocity correlation 0.066469 nm^2/fs
  L^2 at tau->inf 22.8539 nm^2, 2*variance 22.8539 nm^2
  drift/force at 60 fs: direct 4.58213, formula 4.58213 nm^2/(eV fs)
clean chain: rms velocity 0.0739 nm/fs
clean chain: Drude mobility 277.8 cm^2/Vs
main: L^2 7.02 +- 0.17 nm^2 (30 rings of 400 sites)
main: L 2.65 nm = 3.79 spacings
main: mobility 10.3 +- 0.2 cm^2/Vs
L^2 with 200-site rings 6.91 +- 0.20 nm^2, shift -1.6 %
  tau     10 fs: L   0.97 nm, mobility  18.21 cm^2/Vs
  tau     30 fs: L   1.69 nm, mobility  18.46 cm^2/Vs
  tau    100 fs: L   2.49 nm, mobility  12.00 cm^2/Vs
  tau    300 fs: L   3.05 nm, mobility   6.01 cm^2/Vs
  tau   1000 fs: L   3.45 nm, mobility   2.30 cm^2/Vs
  tau   3000 fs: L   3.65 nm, mobility   0.86 cm^2/Vs
slope dln(mu)/dln(tau), 1000 to 3000 fs: -0.89
  T 200 K: mobility 13.6 cm^2/Vs (240-site rings)
  T 300 K: mobility 9.4 cm^2/Vs (240-site rings)
  T 400 K: mobility 7.1 cm^2/Vs (240-site rings)
slope dln(mu)/dln(T), 200 to 400 K: -0.95
neglected effects, mobility at 300 K:
  6 coupled chains, cross coupling 0.02 eV: 21.5 +- 0.7 cm^2/Vs
  site disorder 0.03 eV: 6.8 cm^2/Vs
  J and fluctuation times 0.8: 11.4 cm^2/Vs
  response function damped instead: 9.5 cm^2/Vs
  quantum/classical fluctuation variance: 1.0031
  mean occupation at 0.001 carriers per site: 0.0064
  field where e F L = kT: 0.098 MV/cm
moving bonds, 12 rings of 200 sites, D(t) for a thermal start:
  t  20 fs: moving 0.649, frozen 0.651 cm^2/s, energy gain 0.3 meV
  t  50 fs: moving 0.256, frozen 0.230 cm^2/s, energy gain 2.0 meV
  t 100 fs: moving 0.238, frozen 0.188 cm^2/s, energy gain 7.6 meV
  t 200 fs: moving 0.523, frozen 0.045 cm^2/s, energy gain 23.3 meV
  t 400 fs: moving 0.654, frozen 0.046 cm^2/s, energy gain 38.8 meV
  t 600 fs: moving 0.928, frozen -0.023 cm^2/s, energy gain 42.0 meV
  t 800 fs: moving 0.940, frozen -0.035 cm^2/s, energy gain 39.1 meV
means over 400-800 fs, D in cm^2/s:
  thermal: spreading rate 0.950 +- 0.042
    integral of <V(t)V(0)> 0.139 +- 0.214
    frozen 0.024, ansatz 0.234
    ratio to ansatz: rate 4.06, integral 0.60
  equal weights: spreading rate 2.654 +- 0.172
    integral of <V(t)V(0)> 2.089 +- 0.203
    frozen 0.291, ansatz 1.845
    ratio to ansatz: rate 1.44, integral 1.13
time-step error 2.06 % of peak
tests ok
```
